# Dark-State Transfer and Pulse-Wing Leakage in STIRAP with Gaussian Pulses: a numerical check

```python
"""STIRAP with Gaussian pulses: dark-state transfer and its leakage.

Result under test: for resonant pulses exp[-(t -/+ delay/2)^2/T^2], Stokes
first, the lossless leakage 1-P3 at large pulse area comes from the wings:
    leakage = (Re[exp(i Phi/2) * amplitude])^2,
    amplitude = 2 delta1 (F + kappa F''/2), F = Gamma(1+s) exp(-i pi s/2).
Phi is half the time integral of the total Rabi frequency. The angle delta1
is left to turn when the remaining phase is 1; s and kappa are the first and
second derivatives of log(angle) with respect to log(remaining phase).
Area = sqrt(pi)*Omega0*T for each pulse. Times are in units of T and rates
in units of 1/T. States 1, 2, 3 are initial, excited and target states.
Decay of state 2 goes outside the three states.
"""
import math
import numpy as np
from scipy.integrate import solve_ivp, quad, cumulative_trapezoid, trapezoid
from scipy.special import erfc, erfcinv, gamma, digamma, polygamma


def gaussian_pulses(area, delay):
    peak = area / math.sqrt(math.pi)

    def pulses(t):
        return (peak * math.exp(-(t - delay / 2) ** 2),
                peak * math.exp(-(t + delay / 2) ** 2))
    return pulses


def constant_total_pulses(total, delay):
    """Same mixing angle as the Gaussians, but constant total coupling."""
    def pulses(t):
        angle = math.atan(math.exp(2 * delay * t))
        return total * math.sin(angle), total * math.cos(angle)
    return pulses


def propagate(pulses, decay=0.0, window=6.5, times=None):
    """Integrate the bare-state Schroedinger equation from state 1."""
    def rhs(t, c):
        pump, stokes = pulses(t)
        return [-0.5j * pump * c[1],
                -0.5j * (pump * c[0] + stokes * c[2]) - 0.5 * decay * c[1],
                -0.5j * stokes * c[1]]
    sol = solve_ivp(rhs, (-window, window), np.array([1, 0, 0], complex),
                    method="DOP853", rtol=1e-9, atol=1e-11,
                    max_step=0.1, t_eval=times)
    assert sol.success
    return sol.y


def final_populations(pulses, decay=0.0, window=6.5):
    return np.abs(propagate(pulses, decay, window)[:, -1]) ** 2


def leakage(area, delay=1.0):
    return 1 - final_populations(gaussian_pulses(area, delay))[2]


def phase_per_area(delay):
    def total_shape(t):
        return math.hypot(*gaussian_pulses(1.0, delay)(t))
    return 0.5 * quad(total_shape, -8, 8, epsabs=1e-12, limit=200)[0]


def first_order_leakage(area, delay=1.0):
    t = np.linspace(-10, 10, 200001)
    peak = area / math.sqrt(math.pi)
    total = peak * np.hypot(np.exp(-(t - delay / 2) ** 2),
                            np.exp(-(t + delay / 2) ** 2))
    phase = 0.5 * cumulative_trapezoid(total, t, initial=0)
    phase -= phase[len(t) // 2]
    angle_rate = delay / np.cosh(2 * delay * t)
    return trapezoid(angle_rate * np.cos(phase), t) ** 2


def wing_law(area, delay=1.0):
    x = erfcinv(4 / area)
    g = 2 / math.sqrt(math.pi) * math.exp(-x * x) / erfc(x)
    s = 2 * delay / g
    delta1 = math.exp(-2 * delay * x - delay ** 2)
    kappa = s * (g - 2 * x) / g
    F = gamma(1 + s) * np.exp(-0.5j * math.pi * s)
    log_slope = digamma(1 + s) - 0.5j * math.pi
    curvature = log_slope ** 2 + polygamma(1, 1 + s)
    amplitude = 2 * delta1 * F * (1 + 0.5 * kappa * curvature)
    return x, delta1, s, kappa, amplitude


def fringe_mean(area, delay=1.0):
    """Weighted mean over three areas spaced by half a fringe.

    The interference term cancels where the envelope changes little
    over one fringe.
    """
    step = math.pi / phase_per_area(delay)
    return (leakage(area - step, delay) + 2 * leakage(area, delay)
            + leakage(area + step, delay)) / 4


# Dark state and its turning rate from numerical diagonalization.
def dark_vector(t, detuning=3.0):
    pump, stokes = gaussian_pulses(50, 1.0)(t)
    H = 0.5 * np.array([[0, pump, 0], [pump, 2 * detuning, stokes],
                        [0, stokes, 0]])
    values, vectors = np.linalg.eigh(H)
    index = np.argmin(abs(values))
    assert abs(values[index]) < 1e-10
    vector = vectors[:, index]
    return vector * np.sign(vector[0])


for t in (-0.8, 0.0, 0.6):
    angle = math.atan(math.exp(2 * t))
    expected = np.array([math.cos(angle), 0, -math.sin(angle)])
    assert np.allclose(dark_vector(t), expected, atol=1e-10)
    h = 1e-4
    after, before = dark_vector(t + h), dark_vector(t - h)
    rate = (math.atan2(-after[2], after[0])
            - math.atan2(-before[2], before[0])) / (2 * h)
    assert abs(rate - 1 / math.cosh(2 * t)) < 1e-6

# Worked example, first without decay.
T_seconds, decay_SI, area0 = 100e-9, 3e7, 50.0
decay = decay_SI * T_seconds
peak = area0 / math.sqrt(math.pi)
print(f"Pulse width T = delay: {T_seconds*1e9:.0f} ns")
print(f"Decay rate: {decay_SI:.1e} s^-1; decay rate times T: {decay:.2f}")
print(f"Area of each pulse: {area0:.0f} rad; Omega0*T: {peak:.3f}")
print(f"Omega0/(2 pi): {peak/T_seconds/(2*math.pi)/1e6:.2f} MHz")
total_mid = math.hypot(*gaussian_pulses(area0, 1.0)(0.0))
print(f"Total Rabi frequency times T at t=0: {total_mid:.3f}")
print(f"Adiabatic estimate of P2 at t=0: {(2/total_mid)**2:.5f}")
times = np.linspace(-6.5, 6.5, 2601)
c = propagate(gaussian_pulses(area0, 1.0), times=times)
angles = np.arctan(np.exp(2 * times))
overlap = np.abs(np.cos(angles) * c[0] - np.sin(angles) * c[2]) ** 2
max_p2 = np.max(np.abs(c[1]) ** 2)
assert max_p2 < 0.02 and overlap.min() > 0.98
print(f"No decay, Stokes first: largest P2 {max_p2:.5f}")
print(f"No decay, Stokes first: least dark overlap {overlap.min():.5f}")
c = propagate(gaussian_pulses(area0, -1.0), times=times)
max_reverse = np.max(np.abs(c[1]) ** 2)
assert max_reverse > 0.8
print(f"No decay, pump first: largest P2 {max_reverse:.4f}")

# Pump first: the bright state oscillates with the excited state.
phase_ratio = phase_per_area(1.0)
print(f"Phase Phi per unit area: {phase_ratio:.5f}")
print("Pump first, no decay: area (rad), P3, cos^2(Phi)")
for area in (50, 51, 52):
    p3 = final_populations(gaussian_pulses(area, -1.0))[2]
    law = math.cos(phase_ratio * area) ** 2
    assert abs(p3 - law) < 0.05  # corrections of order 1/area
    print(f"  {area:4d} {p3:.4f} {law:.4f}")

# Decay tells the two pulse orders apart.
print("With decay: order, area (rad), P1, P3, lost fraction")
lost = {}
for name, area, delay in (("Stokes first", 50, 1.0),
                          ("Stokes first", 100, 1.0),
                          ("pump first", 50, -1.0)):
    p = final_populations(gaussian_pulses(area, delay), decay)
    lost[name, area] = 1 - p.sum()
    print(f"  {name}, {area}: {p[0]:.6f} {p[2]:.6f} {1-p.sum():.6f}")
assert lost["Stokes first", 100] < lost["Stokes first", 50] < 0.03
assert lost["pump first", 50] > 0.9

# Constant total coupling removes the weak wings.
print("Constant coupling: Omega*T, leakage, exact formula")
for total in (4, 8, 12):
    actual = 1 - final_populations(
        constant_total_pulses(total, 1.0), window=10)[2]
    exact = 1 - math.tanh(math.pi * total / 8) ** 4
    assert abs(actual - exact) < 1e-6
    print(f"  {total:3d} {actual:.6e} {exact:.6e}")
q = math.exp(-math.pi * total_mid / 4)
sech_squared = 4 * q / (1 + q) ** 2
print("Constant-coupling leakage at the Gaussian midpoint coupling: "
      f"{sech_squared*(2-sech_squared):.2e}")
strong = 60.0
p = final_populations(constant_total_pulses(strong, 1.0), decay, 10)
emission, emission_law = 1 - p.sum(), 4 * decay / strong ** 2
assert abs(emission / emission_law - 1) < 0.02
print(f"Constant coupling Omega*T={strong:.0f}: lost {emission:.6f}, "
      f"formula {emission_law:.6f}")

# One fringe: exact dynamics, first-order integral and closed wing law.
print("Fringe: area (rad), leakage, first-order integral, wing law")
for area in np.linspace(50, 57, 5):
    actual, first = leakage(area), first_order_leakage(area)
    amplitude = wing_law(area)[-1]
    envelope = abs(amplitude) ** 2
    law = (np.exp(0.5j * phase_ratio * area) * amplitude).real ** 2
    assert abs(actual - first) < 0.10 * envelope
    assert abs(actual - law) < 0.15 * envelope
    print(f"  {area:.2f} {actual:.6f} {first:.6f} {law:.6f}")
x, delta1, s, kappa, amplitude = wing_law(area0)
print(f"Wing at area 50: x1 {x:.4f}, delta1 {delta1:.5f} rad")
print(f"Wing at area 50: s {s:.4f}, kappa {kappa:.4f}")
print(f"Wing at area 50: leakage envelope {abs(amplitude)**2:.6f}")

# Leakage against area, with interference averaged out. At 25 rad the
# envelope changes noticeably over one fringe, so the mean there depends
# on the averaging rule.
print("Fringe mean: area (rad), leakage, wing law, local exponent 2s")
means = {}
for area in (25, 50, 100, 200, 500, 1000):
    means[area] = fringe_mean(area)
    s, amplitude = wing_law(area)[2], wing_law(area)[-1]
    law = abs(amplitude) ** 2 / 2
    if area >= 50:  # the asymptotic law is claimed only for large area
        assert abs(means[area] / law - 1) < 0.10
    print(f"  {area:4d} {means[area]:.4e} {law:.4e} {2*s:.3f}")
slope_low = math.log(means[50] / means[100]) / math.log(2)
slope_high = math.log(means[500] / means[1000]) / math.log(2)
s_mid = wing_law(math.sqrt(500 * 1000))[2]
assert slope_high < slope_low
assert abs(slope_high / (2 * s_mid) - 1) < 0.06
print(f"Measured exponent, areas 50 to 100: {slope_low:.3f}")
print(f"Measured exponent, areas 500 to 1000: {slope_high:.3f}; "
      f"2s midway: {2*s_mid:.3f}")
other = fringe_mean(100, 0.8)
other_law = abs(wing_law(100, 0.8)[-1]) ** 2 / 2
assert abs(other / other_law - 1) < 0.10
print(f"Delay 0.8 T, area 100: mean leakage {other:.4e}, "
      f"wing law {other_law:.4e}")
print("verified")
```

Printed output:

```
Pulse width T = delay: 100 ns
Decay rate: 3.0e+07 s^-1; decay rate times T: 3.00
Area of each pulse: 50 rad; Omega0*T: 28.209
Omega0/(2 pi): 44.90 MHz
Total Rabi frequency times T at t=0: 31.070
Adiabatic estimate of P2 at t=0: 0.00414
No decay, Stokes first: largest P2 0.00797
No decay, Stokes first: least dark overlap 0.99203
No decay, pump first: largest P2 0.9999
Phase Phi per unit area: 0.81702
Pump first, no decay: area (rad), P3, cos^2(Phi)
    50 0.9979 0.9999
    51 0.4241 0.4582
    52 0.0114 0.0054
With decay: order, area (rad), P1, P3, lost fraction
  Stokes first, 50: 0.000538 0.983513 0.015949
  Stokes first, 100: 0.000241 0.995438 0.004321
  pump first, 50: 0.000538 0.001432 0.998029
Constant coupling: Omega*T, leakage, exact formula
    4 2.924357e-01 2.924357e-01
    8 1.482852e-02 1.482852e-02
   12 6.453876e-04 6.453878e-04
Constant-coupling leakage at the Gaussian midpoint coupling: 2.02e-10
Constant coupling Omega*T=60: lost 0.003335, formula 0.003333
Fringe: area (rad), leakage, first-order integral, wing law
  50.00 0.001745 0.001783 0.001928
  51.75 0.000202 0.000224 0.000269
  53.50 0.000368 0.000342 0.000323
  55.25 0.001759 0.001735 0.001782
  57.00 0.001883 0.001902 0.002013
Wing at area 50: x1 1.2379, delta1 0.03094 rad
Wing at area 50: s 0.6564, kappa 0.1230
Wing at area 50: leakage envelope 0.002524
Fringe mean: area (rad), leakage, wing law, local exponent 2s
    25 2.6837e-03 3.1271e-03 1.522
    50 1.2004e-03 1.2622e-03 1.313
   100 5.4441e-04 5.5864e-04 1.168
   200 2.6176e-04 2.6579e-04 1.061
   500 1.0771e-04 1.0861e-04 0.955
  1000 5.7844e-05 5.8164e-05 0.892
Measured exponent, areas 50 to 100: 1.141
Measured exponent, areas 500 to 1000: 0.897; 2s midway: 0.922
Delay 0.8 T, area 100: mean leakage 3.6839e-03, wing law 3.7481e-03
verified
```
